# Why hydrogen sticking on silicon can rise with surface temperature: a program that tests the result

```python
"""Surface-temperature dependence of H2 sticking in a coupled-oscillator model.

Potential: V(s,q) = (E0 - F q) g(s) + k q^2/2,  g(s) = sech^2(s/a).
s: reaction coordinate; q: lattice distortion; lam = F^2/(2k);
relaxed barrier E_ad = E0 - lam; omega: lattice angular frequency.
Result under test, for normal energy E and surface temperature T:
  S = erfc((E_ad + c lam - E)/sqrt(4 c lam kB T))/2,
  c = (x/sinh x)^2,  x = pi omega a/(2 v),  v = sqrt(2E/m).
c = 1 is a frozen lattice, c = 0 a lattice that follows adiabatically.
The formula is compared with quantum coupled-channel scattering.
Internal units: eV, angstrom, femtosecond.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import erfc, ndtr

KB = const.k / const.e
HBAR = const.hbar / const.e * 1e15
KG = 1e-20 / 1e-30 / const.e          # kg -> eV fs^2 / angstrom^2
MASS = 2 * (const.m_p + const.m_e) * KG
KAPPA = 2 * MASS / HBAR**2            # 2m/hbar^2 in 1/(eV angstrom^2)

E0, LAM, QUANTUM, WIDTH = 1.0, 0.3, 0.03, 0.3
OSC_MASS_U = 28.0
E_AD = E0 - LAM
OMEGA = QUANTUM / HBAR


def suddenness(energy, quantum=QUANTUM):
    speed = np.sqrt(2 * energy / MASS)
    x = np.pi * quantum / HBAR * WIDTH / (2 * speed)
    return (x / np.sinh(x))**2


def sticking(energy, temp, c):
    spread = np.sqrt(4 * c * LAM * KB * temp)
    return 0.5 * erfc((E_AD + c * LAM - energy) / spread)


def rigid_transmission(energy, height):
    """Analytic quantum transmission through height*sech^2(s/WIDTH)."""
    up = np.sinh(np.pi * np.sqrt(KAPPA * energy) * WIDTH)**2
    root = np.sqrt(4 * KAPPA * height * WIDTH**2 - 1)
    return up / (up + np.cosh(np.pi / 2 * root)**2)


def coupled_channels(totals, quantum, lam, n_states, step, reach):
    """Transmission probability [total energy, initial oscillator state].

    Numerov ratio propagation from the barrier top, for even and odd waves.
    """
    totals = np.asarray(totals, float)
    n = np.arange(n_states)
    levels = (n + 0.5) * quantum
    ladder = np.diag(np.sqrt(n[1:]), 1)
    coupling = np.sqrt(lam * quantum) * (ladder + ladder.T)
    barrier = E0 * np.eye(n_states) - coupling
    even = odd = None
    for i in range(int(round(reach / step)) + 1):
        g = 1 / np.cosh(i * step / WIDTH)**2
        w, vec = np.linalg.eigh(np.diag(levels) + g * barrier)
        t = step**2 * KAPPA * (w[None, :] - totals[:, None]) / 12
        u = (vec * (12 / (1 - t) - 10)[:, None, :]) @ vec.T
        if i == 0:
            even = u / 2
        else:
            even = u - np.linalg.inv(even)
            odd = u.copy() if i == 1 else u - np.linalg.inv(odd)
    prob = np.zeros((len(totals), n_states))
    flux_error = 0.0
    for k, total in enumerate(totals):
        is_open = levels < total
        t = step**2 * KAPPA * (levels - total) / 12
        half = (12 / (1 - t) - 10) / 2
        out0 = np.ones(n_states, complex)
        out1 = np.zeros(n_states, complex)
        theta = np.arccos(half[is_open])
        out0[is_open] = 1 / np.sqrt(np.sin(theta))
        out1[is_open] = out0[is_open] * np.exp(1j * theta)
        out1[~is_open] = np.exp(-np.arccosh(half[~is_open]))
        scat = []
        for ratio in (even[k], odd[k]):
            lhs = ratio * out0[None, :] - np.diag(out1)
            rhs = ratio * out0[None, :] - np.diag(out1.conj())
            full = np.linalg.solve(lhs, rhs[:, is_open])
            scat.append(full[is_open])
        trans = np.sum(abs((scat[0] - scat[1]) / 2)**2, axis=0)
        refl = np.sum(abs((scat[0] + scat[1]) / 2)**2, axis=0)
        flux_error = max(flux_error, np.max(abs(trans + refl - 1)))
        prob[k, is_open] = trans
    assert flux_error < 1e-6
    return prob


def thermal_sticking(prob, j, temp, quantum):
    """Thermal average at the j-th translational energy of the ladder."""
    p = np.diagonal(prob, offset=-j)
    x = quantum / (KB * temp)
    return np.sum(-np.expm1(-x) * np.exp(-x * np.arange(len(p))) * p)


# --- Classical passage: Newton's equation against the closed forms
E_LOW, E_HIGH = 0.10, 0.40
passage = {}
for energy in (E_LOW, E_HIGH):
    rate = np.sqrt(2 * energy / MASS) / WIDTH
    t_end = 7 / rate

    def motion(t, y):
        s, v, shift, shift_rate = y[:4]
        g = 1 / np.cosh(s / WIDTH)**2
        slope = -2 * g * np.tanh(s / WIDTH) / WIDTH
        dg = slope * v
        return [v, -energy * slope / MASS, shift_rate,
                -OMEGA**2 * (shift - 2 * LAM * g), shift * dg,
                np.cos(OMEGA * t) * dg, np.sin(OMEGA * t) * dg]

    s_start = -WIDTH * np.arcsinh(np.exp(7.0))
    g_start = 1 / np.cosh(s_start / WIDTH)**2
    v_start = np.sqrt(2 * energy * (1 - g_start) / MASS)
    run = solve_ivp(motion, (-t_end, t_end),
                    [s_start, v_start, 0, 0, 0, 0, 0],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    work, re, im = run.y[4:, -1]
    c_num, mean_num = re**2 + im**2, E0 - work
    c = suddenness(energy)
    assert abs(c_num - c) < 1e-4
    assert abs(mean_num - (E_AD + c * LAM)) < 1e-4
    passage[energy] = (c, c_num, mean_num)

# --- Thermal gas average and mean desorption energy by quadrature
T_MID = 800.0
beta = 1 / (KB * T_MID)
iso_classical = {}
for c in (1.0, 0.6):
    def weight(e):
        return beta * np.exp(-beta * e) * sticking(e, T_MID, c)
    total = quad(weight, 0, 3, epsabs=1e-13, epsrel=1e-9, limit=200)[0]
    first = quad(lambda e: e * weight(e), 0, 3, epsabs=1e-13,
                 epsrel=1e-9, limit=200)[0]
    dev = np.sqrt(2 * c * LAM / beta)
    closed = (np.exp(-beta * E_AD) * ndtr((E_AD - c * LAM) / dev)
              + ndtr(-(E_AD + c * LAM) / dev))
    assert abs(total / closed - 1) < 1e-5
    assert abs(first / total - (E_AD - c * LAM + 1 / beta)) < 0.02
    iso_classical[c] = total / np.exp(-beta * E_AD)

# --- Arrhenius slope of the formula
c_low, c_high = suddenness(E_LOW), suddenness(E_HIGH)
act = {e: (E_AD + c * LAM - e)**2 / (4 * c * LAM)
       for e, c in ((E_LOW, c_low), (E_HIGH, c_high))}
d = 1e-3 * beta
s_minus = sticking(E_LOW, 1 / (KB * (beta - d)), c_low)
s_plus = sticking(E_LOW, 1 / (KB * (beta + d)), c_low)
local_slope = np.log(s_minus / s_plus) / (2 * d)
assert abs(local_slope - act[E_LOW] - 0.5 / beta) < 0.006

# --- Solver against the analytic transmission of a rigid lattice
for energy in (0.9, 1.0, 1.1):
    got = coupled_channels([energy + QUANTUM / 2], QUANTUM, 0.0,
                           1, 0.015, 1.8)[0, 0]
    assert abs(got / rigid_transmission(energy, E0) - 1) < 0.02

# --- Coupled-channel sticking on a ladder of translational energies
E_FIRST, N_TOTAL = 0.01, 50
totals = QUANTUM / 2 + E_FIRST + QUANTUM * np.arange(N_TOTAL)
prob = coupled_channels(totals, QUANTUM, LAM, 90, 0.015, 1.8)
check = [24, 35]
fine = coupled_channels(totals[check], QUANTUM, LAM, 110, 0.010, 2.1)
j_low = int(round((E_LOW - E_FIRST) / QUANTUM))
j_high = int(round((E_HIGH - E_FIRST) / QUANTUM))
convergence = max(abs(prob[k, k - j_low] / fine[i, k - j_low] - 1)
                  for i, k in enumerate(check))
assert convergence < 0.03

temps = [600.0, 700.0, 800.0, 900.0, 1000.0]
table = []
for temp in temps:
    row = [temp]
    for e, j, c in ((E_LOW, j_low, c_low), (E_HIGH, j_high, c_high)):
        quantum_value = thermal_sticking(prob, j, temp, QUANTUM)
        formula = sticking(e, temp, c)
        assert 0.4 < quantum_value / formula < 2.5
        row += [quantum_value, formula]
    table.append(row)
d_beta = 1 / (KB * temps[0]) - 1 / (KB * temps[-1])
slopes = [np.log(table[-1][i] / table[0][i]) / d_beta for i in range(1, 5)]
assert abs(slopes[0] / slopes[1] - 1) < 0.10
assert slopes[0] > slopes[2]

# --- Thermal gas and desorption, from the coupled-channel data
e_grid = E_FIRST + QUANTUM * np.arange(N_TOTAL)
s_grid = np.array([thermal_sticking(prob, j, T_MID, QUANTUM)
                   for j in range(N_TOTAL)])
flux = np.exp(-beta * e_grid) * s_grid
iso_quantum = beta * QUANTUM * flux.sum()
saddle_quantum = HBAR * np.sqrt(2 * (E0 - 2 * LAM) / MASS) / WIDTH
angle = beta * saddle_quantum / 2
tunnel = angle / np.sin(angle)
iso_ratio = iso_quantum / np.exp(-beta * E_AD)
assert 0.8 < iso_ratio / tunnel < 1.25
mean_des = np.sum(e_grid * flux) / flux.sum()
mean_formula = E_AD - c_high * LAM + 1 / beta
assert abs(mean_des - mean_formula) < 0.05

# --- Control: same lowering of the barrier, but a lattice that follows
STIFF = 0.12
stiff_totals = STIFF / 2 + E_LOW + STIFF * np.arange(12)
stiff_prob = coupled_channels(stiff_totals, STIFF, LAM, 36, 0.015, 1.8)
s_stiff = thermal_sticking(stiff_prob, 0, T_MID, STIFF)
s_soft = table[temps.index(T_MID)][1]
assert s_stiff < 0.5 * s_soft

# --- Lengths for the stated oscillator mass
spring = OSC_MASS_U * const.atomic_mass * KG * OMEGA**2
force = np.sqrt(2 * spring * LAM)

print(f"unrelaxed barrier E0 = {E0:.2f} eV, lambda = {LAM:.2f} eV")
print(f"relaxed barrier E_ad = {E_AD:.2f} eV")
print(f"lattice quantum = {QUANTUM:.3f} eV, barrier width a = {WIDTH:.2f} A")
print(f"oscillator mass = {OSC_MASS_U:.0f} u, k = {spring:.3f} eV/A^2")
print(f"coupling force F = {force:.3f} eV/A")
print(f"distortion at saddle = {force / spring:.3f} A")
print(f"thermal rms distortion at 800 K = {np.sqrt(1/beta/spring):.3f} A")
print(f"frozen distortion opening E=0.10 eV = {(E0-E_LOW)/force:.3f} A")
print(f"kB T at 800 K = {1 / beta:.4f} eV")
for e, (c, c_num, mean_num) in passage.items():
    print(f"E = {e:.2f} eV: c formula {c:.4f}, c from Newton {c_num:.4f}")
    print(f"  mean effective barrier from Newton = {mean_num:.4f} eV")
    print(f"  activation W = {act[e]:.4f} eV")
print(f"frozen-lattice W at E=0.10 eV = {(E0-E_LOW)**2/(4*LAM):.4f} eV")
print(f"formula local slope at 800 K, E=0.10 eV = {local_slope:.4f} eV")
print(f"rigid-lattice sticking, E=0.10 eV = "
      f"{rigid_transmission(E_LOW, E0):.2e}")
print("sticking: T/K, E=0.10 eV (quantum, formula), E=0.40 eV (same)")
for row in table:
    print(f"  {row[0]:.0f}  " + "  ".join(f"{v:.3e}" for v in row[1:]))
print(f"rise 600 to 1000 K, quantum, E=0.10 eV: "
      f"factor {table[-1][1] / table[0][1]:.1f}")
print(f"rise 600 to 1000 K, quantum, E=0.40 eV: "
      f"factor {table[-1][3] / table[0][3]:.2f}")
print(f"mean slope E=0.10 eV: quantum {slopes[0]:.4f}, "
      f"formula {slopes[1]:.4f} eV")
print(f"mean slope E=0.40 eV: quantum {slopes[2]:.4f}, "
      f"formula {slopes[3]:.4f} eV")
print(f"thermal gas at 800 K: exp(-E_ad/kT) = {np.exp(-beta*E_AD):.3e}")
for c, ratio in iso_classical.items():
    print(f"  classical average / exponential, c={c:.1f}: {ratio:.4f}")
print(f"  quantum average / exponential: {iso_ratio:.4f}")
print(f"  parabolic tunnelling factor at saddle: {tunnel:.4f}")
print(f"mean desorption energy at 800 K: quantum {mean_des:.4f}, "
      f"formula {mean_formula:.4f} eV")
print(f"stiff lattice quantum = {STIFF:.2f} eV, "
      f"c at E=0.10 eV = {suddenness(E_LOW, STIFF):.4f}")
print(f"sticking at 800 K, E=0.10 eV: stiff {s_stiff:.3e}, "
      f"soft {s_soft:.3e}")
print(f"largest basis/grid change of tested probabilities = "
      f"{100 * convergence:.3f} %")
print("every check passed")
```

Printed output:

```
unrelaxed barrier E0 = 1.00 eV, lambda = 0.30 eV
relaxed barrier E_ad = 0.70 eV
lattice quantum = 0.030 eV, barrier width a = 0.30 A
oscillator mass = 28 u, k = 6.028 eV/A^2
coupling force F = 1.902 eV/A
distortion at saddle = 0.315 A
thermal rms distortion at 800 K = 0.107 A
frozen distortion opening E=0.10 eV = 0.473 A
kB T at 800 K = 0.0689 eV
E = 0.10 eV: c formula 0.8538, c from Newton 0.8538
  mean effective barrier from Newton = 0.9561 eV
  activation W = 0.7154 eV
E = 0.40 eV: c formula 0.9608, c from Newton 0.9608
  mean effective barrier from Newton = 0.9882 eV
  activation W = 0.3001 eV
frozen-lattice W at E=0.10 eV = 0.6750 eV
formula local slope at 800 K, E=0.10 eV = 0.7472 eV
rigid-lattice sticking, E=0.10 eV = 4.51e-18
sticking: T/K, E=0.10 eV (quantum, formula), E=0.40 eV (same)
  600  1.140e-07  7.180e-08  5.021e-04  3.281e-04
  700  8.072e-07  5.570e-07  1.121e-03  8.039e-04
  800  3.606e-06  2.609e-06  2.083e-03  1.585e-03
  900  1.175e-05  8.725e-06  3.406e-03  2.701e-03
  1000  3.059e-05  2.302e-05  5.084e-03  4.155e-03
rise 600 to 1000 K, quantum, E=0.10 eV: factor 268.3
rise 600 to 1000 K, quantum, E=0.40 eV: factor 10.12
mean slope E=0.10 eV: quantum 0.7228, formula 0.7459 eV
mean slope E=0.40 eV: quantum 0.2992, formula 0.3281 eV
thermal gas at 800 K: exp(-E_ad/kT) = 3.892e-05
  classical average / exponential, c=1.0: 0.9867
  classical average / exponential, c=0.6: 0.9998
  quantum average / exponential: 1.2029
  parabolic tunnelling factor at saddle: 1.1820
mean desorption energy at 800 K: quantum 0.4797, formula 0.4807 eV
stiff lattice quantum = 0.12 eV, c at E=0.10 eV = 0.1204
sticking at 800 K, E=0.10 eV: stiff 4.468e-08, soft 3.606e-06
largest basis/grid change of tested probabilities = 0.007 %
every check passed
```
